# Contact binding of a zero-momentum exciton on a simple cubic lattice: a numerical check

```python
"""
Result under test: an electron and a hole on a simple cubic lattice, with
nearest-neighbour hoppings t_e and t_h and a contact attraction U, have a bound
state of zero total momentum only if U > U_c = 2 T / W = 3.957 T, T = t_e + t_h.
W : average of 1/(3 - cos x - cos y - cos z) over the Brillouin zone
B : binding energy below the pair continuum, whose lower edge is -6 T
G : zone average of 1/(pair kinetic energy above the edge + B)
Energies in eV, lengths in nm, masses in units of the free-electron mass m.
Gaussian e^2 is e^2/(4 pi eps0) in SI.
"""
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse.linalg import eigsh
from scipy.special import erf, i0e


def green(binding, hops, power=1):
    """Zone average of 1/(kinetic + binding)**power, for power 1 or 2."""
    def integrand(y):
        s = y * y
        value = 2 * y * np.exp(-binding * s) * s ** (power - 1)
        for hop in hops:
            value *= i0e(2 * hop * s)
        return value
    return quad(integrand, 0, np.inf, epsabs=1e-12, epsrel=1e-10, limit=500)[0]


def binding_energy(attraction, hop):
    return brentq(lambda b: attraction * green(b, [hop] * 3) - 1,
                  1e-13 * hop, attraction, xtol=1e-14, rtol=1e-12)


def even_chain(size, hop):
    """Even states of an open chain, sites -(size-1)..(size-1), centre first."""
    off = -hop * np.ones(size - 1)
    off[0] *= np.sqrt(2)
    return np.diag(off, 1) + np.diag(off, -1)


def box_green(size, hop):
    """Centre-site Green function at energy -6*hop in an open cubic box."""
    energy, vectors = np.linalg.eigh(even_chain(size, hop))
    w = vectors[0] ** 2
    total = (energy[:, None, None] + energy[None, :, None]
             + energy[None, None, :] + 6 * hop)
    return np.einsum('i,j,k,ijk->', w, w, w, 1 / total)


def box_ground(size, hop, contact, tail=0.0, decay=0.5):
    """Lowest even state with -contact at r=0 and -tail/r elsewhere (r in sites).
    Returns binding energy, same-site probability, rms separation in sites."""
    chain = sp.csr_matrix(even_chain(size, hop))
    one = sp.identity(size, format='csr')
    kinetic = (sp.kron(sp.kron(chain, one), one)
               + sp.kron(sp.kron(one, chain), one)
               + sp.kron(sp.kron(one, one), chain))
    x = np.arange(size)
    r2 = (x[:, None, None] ** 2 + x[None, :, None] ** 2
          + x[None, None, :] ** 2).ravel().astype(float)
    r = np.sqrt(r2)
    potential = np.empty_like(r)
    potential[0] = -contact
    potential[1:] = -tail / r[1:]
    hamiltonian = (kinetic + sp.diags(potential)).tocsr()
    value, vector = eigsh(hamiltonian, k=1, which='SA', ncv=40, tol=1e-7,
                          v0=np.exp(-decay * r), maxiter=5000)
    prob = vector[:, 0] ** 2
    return -6 * hop - value[0], prob[0], np.sqrt(prob @ r2)


# ---------------- model parameters (round values) ----------------
a = 0.265
t_e, t_h = 1.5, 0.25
eps_electronic, eps_static = 3.0, 10.0
field_MV_cm, temperature = 5.0, 300.0
T = t_e + t_h
e2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9
hbar2_2m = const.hbar ** 2 / (2 * const.m_e) / const.e * 1e18

# ---------------- threshold ----------------
W = 2 * green(0.0, [1.0] * 3)
ratio = 2 / W
U_c = ratio * T
assert abs(ratio - 3.96) < 0.005

# Open boxes: the leading finite-size error is proportional to 1/size.
g_small, g_large = box_green(40, 1.0), box_green(80, 1.0)
ratio_box = 1 / (2 * g_large - g_small)
assert abs(ratio_box / ratio - 1) < 3e-4

# ---------------- full two-particle problem on a periodic lattice ----------------
L = 4
N = L ** 3
ring = np.roll(np.eye(L), 1, axis=0) + np.roll(np.eye(L), -1, axis=0)
eye = np.eye(L)
neigh = (np.kron(np.kron(ring, eye), eye) + np.kron(np.kron(eye, ring), eye)
         + np.kron(np.kron(eye, eye), ring))
U_test = 5.0
same_site = np.eye(N).ravel()
H_pair = (-t_e * sp.kron(sp.csr_matrix(neigh), sp.identity(N))
          - t_h * sp.kron(sp.identity(N), sp.csr_matrix(neigh))
          - U_test * sp.diags(same_site)).tocsr()
sites = np.array(list(np.ndindex(L, L, L)))
k = 2 * np.pi * np.arange(L) / L
cos_sum = (np.cos(k)[:, None, None] + np.cos(k)[None, :, None]
           + np.cos(k)[None, None, :]).ravel()
for corner, hop in ((False, t_e + t_h), (True, t_e - t_h)):
    basis = np.zeros((N * N, N))
    for j, rel in enumerate(sites):
        for h_index, hole in enumerate(sites):
            electron = np.ravel_multi_index((hole + rel) % L, (L, L, L))
            phase = (-1.0) ** hole.sum() if corner else 1.0
            basis[electron * N + h_index, j] = phase / np.sqrt(N)
    moved = H_pair @ basis
    H_rel = basis.T @ moved
    assert np.abs(moved - basis @ H_rel).max() < 1e-10
    lowest = np.linalg.eigvalsh(H_rel)[0]
    root = brentq(lambda E: U_test * np.mean(1 / (-2 * hop * cos_sum - E)) - 1,
                  -6 * hop - U_test - 1, -6 * hop - 1e-9, xtol=1e-12)
    assert abs(lowest - root) < 1e-8

# ---------------- binding on either side of the threshold ----------------
# Below the threshold it is the box walls that lift the level above the edge.
# The sign alone therefore does not locate the threshold.
below = box_ground(30, 1.0, 0.9 * ratio, decay=0.1)[0]
above = box_ground(30, 1.0, 1.1 * ratio, decay=0.3)[0]
assert below < 0 < above
assert abs(above / binding_energy(1.1 * ratio, 1.0) - 1) < 0.02

# ---------------- limiting laws, in units of T ----------------
U_near = 1.001 * ratio
B_near = binding_energy(U_near, 1.0)
B_near_law = (4 * np.pi * (1 / ratio - 1 / U_near)) ** 2
assert abs(B_near_law / B_near - 1) < 0.02
U_strong = 40.0
B_strong = binding_energy(U_strong, 1.0)
B_strong_law = U_strong - 6 + 6 / U_strong
assert abs(B_strong_law - B_strong) < 2e-3

# ---------------- contact attraction of the example ----------------
def cube_factor(s):
    return np.sqrt(np.pi) * erf(s) / s + np.expm1(-s * s) / s ** 2


cube = 2 / np.sqrt(np.pi) * quad(lambda s: cube_factor(s) ** 3, 0, np.inf,
                                 epsabs=1e-10, limit=300)[0]
# Independent check: random pairs of points in the unit cube.
rng = np.random.default_rng(7)
pairs = rng.random((2, 400000, 3))
cube_random = np.mean(1 / np.linalg.norm(pairs[0] - pairs[1], axis=1))
assert abs(cube_random - cube) < 0.02      # several standard errors
U_bare = cube * e2 / a
U_screened = U_bare / eps_electronic
assert U_screened < U_c < U_bare
B_bare = binding_energy(U_bare, T)
P_bare = 1 / (U_bare ** 2 * green(B_bare, [T] * 3, power=2))
B_box, P_box, rms_box = box_ground(20, T, U_bare)
assert abs(B_box - B_bare) < 1e-4 and abs(P_box - P_bare) < 1e-4
step = 1e-3
slope = (binding_energy(U_bare + step, T)
         - binding_energy(U_bare - step, T)) / (2 * step)
assert abs(slope - P_bare) < 1e-5

# ---------------- neglected effects ----------------
tail_e = e2 / (eps_electronic * a)
bohr_e = 2 * T / tail_e                       # pair Bohr radius in sites
B_tail, P_tail, rms_tail = box_ground(24, T, U_screened, tail_e, 1 / bohr_e)
B_tail_small = box_ground(18, T, U_screened, tail_e, 1 / bohr_e)[0]
assert B_tail > 0 and abs(B_tail - B_tail_small) < 1e-3
# The static-screening pair is wide enough for the box walls to affect the last
# printed digits of its binding energy, rms separation and drop in the field.
tail_s = e2 / (eps_static * a)
bohr_s = 2 * T / tail_s
B_static, P_static, rms_static = box_ground(36, T, U_bare / eps_static,
                                            tail_s, 1 / bohr_s)
B_hydrogen = e2 ** 2 / (4 * eps_static ** 2 * T * a ** 2)
assert abs(B_static / B_hydrogen - 1) < 0.05  # lattice and box corrections
field_V_nm = field_MV_cm * 0.1
drop_tail = field_V_nm * rms_tail * a
drop_static = field_V_nm * rms_static * a
kT = const.k * temperature / const.e
hole_hops = np.array([0.55, 0.10, 0.10])
assert abs(hole_hops.mean() - t_h) < 1e-12
U_c_aniso = 1 / green(0.0, t_e + hole_hops)
assert U_c_aniso < U_c

# ---------------- output ----------------
print(f"Lattice average W                     {W:.6f}")
print(f"Threshold U_c/T                       {ratio:.5f}")
print(f"U_c/T from open boxes, extrapolated   {ratio_box:.5f}")
print(f"B/T at U = 1.001 U_c, exact root      {B_near:.4e}")
print(f"B/T at U = 1.001 U_c, threshold law   {B_near_law:.4e}")
print(f"B/T at U = 40 T, exact root           {B_strong:.4f}")
print(f"B/T at U = 40 T, strong-coupling law  {B_strong_law:.4f}")
print(f"Box 30, U = 0.9 U_c: (-6T - E)/T      {below:.5f}")
print(f"Box 30, U = 1.1 U_c: (-6T - E)/T      {above:.5f}")
print(f"Lattice spacing a                     {a:.3f} nm")
print(f"Electron hopping t_e                  {t_e:.2f} eV")
print(f"Hole hopping t_h                      {t_h:.2f} eV")
print(f"Summed hopping T                      {T:.2f} eV")
print(f"Electron band-edge mass               {hbar2_2m/(t_e*a*a):.2f} m")
print(f"Hole band-edge mass                   {hbar2_2m/(t_h*a*a):.2f} m")
print(f"Electron and hole bandwidths          {12*t_e:.1f}, {12*t_h:.1f} eV")
print(f"Threshold U_c                         {U_c:.3f} eV")
print(f"Threshold at zone corner              {ratio*abs(t_e-t_h):.3f} eV")
print(f"e^2/a                                 {e2/a:.3f} eV")
print(f"Mean a/r for two points in a cube     {cube:.4f}")
print(f"Same, from random points              {cube_random:.4f}")
print(f"Bare contact attraction               {U_bare:.2f} eV")
print(f"Electronic dielectric constant        {eps_electronic:.1f}")
print(f"Screened contact attraction           {U_screened:.2f} eV")
print(f"Screened attraction / U_c             {U_screened/U_c:.3f}")
print(f"Screening at which binding is lost    {U_bare/U_c:.3f}")
print(f"Bare contact: binding energy          {B_bare:.3f} eV")
print(f"Bare contact: same-site probability   {P_bare:.3f}")
print(f"Bare contact: rms separation          {rms_box*a:.3f} nm")
print(f"With tail, electronic screening: B    {B_tail:.3f} eV")
print(f"  same-site probability               {P_tail:.3f}")
print(f"  rms separation                      {rms_tail*a:.2f} nm")
print(f"Static dielectric constant            {eps_static:.1f}")
print(f"With tail, static screening: B        {B_static:.4f} eV")
print(f"  effective-mass hydrogen formula     {B_hydrogen:.4f} eV")
print(f"  rms separation                      {rms_static*a:.2f} nm")
print(f"Barrier field                         {field_MV_cm:.1f} MV/cm")
print(f"Drop over pair, electronic screening  {drop_tail:.2f} eV")
print(f"Drop over pair, static screening      {drop_static:.2f} eV")
print(f"Temperature                           {temperature:.0f} K")
print(f"Thermal energy kT                     {kT:.4f} eV")
print("Directional hole hoppings             "
      + ", ".join(f"{h:.2f}" for h in hole_hops) + " eV")
print(f"Threshold with directional hopping    {U_c_aniso:.3f} eV")
print("ALL CHECKS PASSED")
```

Output:

```
Lattice average W                     0.505462
Threshold U_c/T                       3.95678
U_c/T from open boxes, extrapolated   3.95677
B/T at U = 1.001 U_c, exact root      1.0057e-05
B/T at U = 1.001 U_c, threshold law   1.0066e-05
B/T at U = 40 T, exact root           34.1503
B/T at U = 40 T, strong-coupling law  34.1500
Box 30, U = 0.9 U_c: (-6T - E)/T      -0.00706
Box 30, U = 1.1 U_c: (-6T - E)/T      0.07814
Lattice spacing a                     0.265 nm
Electron hopping t_e                  1.50 eV
Hole hopping t_h                      0.25 eV
Summed hopping T                      1.75 eV
Electron band-edge mass               0.36 m
Hole band-edge mass                   2.17 m
Electron and hole bandwidths          18.0, 3.0 eV
Threshold U_c                         6.924 eV
Threshold at zone corner              4.946 eV
e^2/a                                 5.434 eV
Mean a/r for two points in a cube     1.8823
Same, from random points              1.8837
Bare contact attraction               10.23 eV
Electronic dielectric constant        3.0
Screened contact attraction           3.41 eV
Screened attraction / U_c             0.492
Screening at which binding is lost    1.477
Bare contact: binding energy          1.724 eV
Bare contact: same-site probability   0.756
Bare contact: rms separation          0.174 nm
With tail, electronic screening: B    0.446 eV
  same-site probability               0.029
  rms separation                      0.92 nm
Static dielectric constant            10.0
With tail, static screening: B        0.0418 eV
  effective-mass hydrogen formula     0.0422 eV
  rms separation                      2.93 nm
Barrier field                         5.0 MV/cm
Drop over pair, electronic screening  0.46 eV
Drop over pair, static screening      1.47 eV
Temperature                           300 K
Thermal energy kT                     0.0259 eV
Directional hole hoppings             0.55, 0.10, 0.10 eV
Threshold with directional hopping    6.893 eV
ALL CHECKS PASSED
```
